# Contact field and charging time of a light-emitting electrochemical cell

## Question

A film of a poly(phenylene vinylene) derivative, poly(ethylene oxide) and lithium triflate lies between two identical plane electrodes a distance $d$ = 100 µm apart, at $T$ = 300 K. It is treated as a one-dimensional model cell with these premises.

- The mobile ions are Li⁺ and triflate, each of charge magnitude $q$ and mean density $c$. The electrodes block both, and electronic carriers are left out.
- At zero bias the film is uniform and free of field.
- The assumed parameters are $c$ = 10¹⁸ cm⁻³, relative permittivity 10, and, for both ions, diffusion coefficient $D$ = 10⁻¹⁰ cm²/s and cell edge $a$ = 1 nm. A cell of volume $a^3$ holds at most one ion.

**(a)** Find the charging time after a bias step of 5 mV. [4 marks]

**(b)** Find the steady contact field at the positive electrode for a bias $V$ = 3 V. [8 marks]

**Conventions.** $\varepsilon$ is the full permittivity, $k$ the Boltzmann constant and $\phi$ the potential relative to mid-film. The contact value of $\phi$ at the positive electrode is $\psi$. The field $E$ counts as positive when it points from that electrode into the film. Further,

$$u=\frac{q\phi}{kT},\qquad U=\frac{q\psi}{kT},\qquad \lambda_D=\sqrt{\frac{\varepsilon kT}{2q^2c}} .$$

Here $\lambda_D$ = 2.67 nm. In the steady state no ion current flows and the middle of the film is free of field. The two ions differ in the sign of their charge alone, so the bias divides equally and $\psi=V/2$ = 1.50 V in part (b).

## Part (b): a wrong attempt

**This attempt is wrong, and its final value earns no mark.**

**W1.** The ions follow the Boltzmann law for points:
$$c_\pm=c\,e^{\mp u}.$$

**W2.** Poisson's equation becomes
$$\varepsilon\phi''=q(c_--c_+)=2qc\sinh u .$$

**W3.** Multiply by $\phi'$ and integrate from mid-film, where $\phi=\phi'=0$, to the contact:
$$\frac{\varepsilon E_0^2}{2}=2ckT(\cosh U-1)=4ckT\sinh^2\frac U2,$$
$$E_0=\frac{2kT}{q\lambda_D}\sinh\frac{q\psi}{2kT}.$$

**W4.** With the data, $E_0$ = 3.85 × 10¹⁹ V/m. *(Wrong.)*

### The symptom

By Gauss's law, a layer that screens the contact field completely holds a charge $\varepsilon E_0$ per area. W4 demands 3.41 × 10⁹ C/m². All the anions in the film together carry $qcd$ = 16.0 C/m². The answer therefore needs more anions than the cell contains.

The contact density gives a second warning. W1 puts it at 1.58 × 10⁴³ cm⁻³, whereas the cells admit at most $1/a^3$ = 1.00 × 10²¹ cm⁻³.

### The faulty line

The fault is in **W1**. The Boltzmann law for points follows from the cell model when the occupied fraction satisfies $a^3(c_++c_-)\ll1$. W1 itself reaches the cap, $c\,e^{U}=1/a^3$, at a drop

$$\psi_c=\frac{kT}{q}\ln\frac{1}{ca^3},$$

which is 0.179 V here. The drop in the question is larger. Lines W2 and W3 follow correctly from W1 and carry its fault forward.

## Part (b): mended derivation

**Densities [3 marks].** Cations, anions and empty cells mix ideally. The electrochemical potentials are

$$\mu_\pm=\pm q\phi+kT\ln\frac{a^3c_\pm}{1-a^3(c_++c_-)} .$$

In equilibrium they are uniform. Let $\nu=2a^3c$ be the occupied fraction at mid-film. Equating each potential to its mid-film value gives

$$\frac{c_\pm}{1-a^3(c_++c_-)}=\frac{c\,e^{\mp u}}{1-\nu}.$$

Adding the two equations gives the empty fraction, and hence

$$c_\pm=\frac{c\,e^{\mp u}}{g(u)},\qquad g(u)=1-\nu+\nu\cosh u=1+2\nu\sinh^2\frac u2 .$$

For large positive $u$ the anion density tends to $2c/\nu=1/a^3$, as the cap requires.

**First integral [3 marks].** Poisson's equation is now $\varepsilon\phi''=2qc\sinh u/g(u)$. Multiply by $\phi'$ and integrate as before:

$$\frac{\varepsilon E_0^2}{2}=2ckT\int_0^U\frac{\sinh u}{g(u)}\,du=\frac{kT}{a^3}\ln g(U).$$

The contact field is

$$\boxed{E_0=\sqrt{\frac{2kT}{\varepsilon a^3}\ln\!\left(1+2\nu\sinh^2\frac{q\psi}{2kT}\right)}}$$

For $\nu\to0$ at fixed $U$ this returns the formula in W3. For $\nu e^U\gg1$ and $e^U\gg1$ it becomes

$$E_0\simeq\sqrt{\frac{2}{\varepsilon a^3}\left[q\psi+kT\ln(ca^3)\right]},$$

so the exponential growth with $\psi$ has given way to a square root.

**Value [2 marks].** With $\nu$ = 0.00200, the model gives

$E_0$ = **2.19 × 10⁹ V/m**, or 2.19 V/nm.

**Check.** The layer charge $\varepsilon E_0$ is 0.194 C/m², which is 1.2 percent of $qcd$. Taking the mid-film density as $c$ is therefore consistent with the supply of ions. At the capped density this charge fills a thickness $\varepsilon E_0a^3/q$ = 1.21 nm, more than one cell edge.

The gap $d$ does not enter the boxed formula. The field is independent of thickness at fixed $c$ and $\psi$, provided that $d\gg\lambda_D$ and $\varepsilon E_0\ll qcd$.

## Size of the error

| Drop $\psi$ (V) | Point ions, $E_0$ (V/m) | Crowded ions, $E_0$ (V/m) | Ratio |
|---|---|---|---|
| 0.05 | 2.18 × 10⁷ | 2.17 × 10⁷ | 1.001 |
| 1.50 | 3.85 × 10¹⁹ | 2.19 × 10⁹ | 1.76 × 10¹⁰ |

In the model cell, the slip overstates the contact field at 3 V bias by a factor of 1.76 × 10¹⁰. At the small drop in the first row the two formulas agree within one percent.

## Part (a): charging time

The step puts at most 2.50 mV across each layer, less than a tenth of $kT/q$, so the equations are linearised.

**Layer charge [1 mark].** For small $U$, both field formulas reduce to $E_0=\psi/\lambda_D$. Each layer holds a charge of magnitude $Q=\varepsilon\psi/\lambda_D$ per area, independent of $a$.

**Current [1 mark].** The Nernst–Einstein relation gives the ionic conductivity

$$\sigma=\frac{2q^2cD}{kT}=\frac{\varepsilon D}{\lambda_D^2}.$$

With $\lambda_D\ll d$, the voltage $V-2\psi$ lies across the interior, where $V$ is now the small step. The current density is $j=\sigma(V-2\psi)/d$.

**Time [2 marks].** A layer adjusts by diffusion in a time of order $\lambda_D^2/D$. This is shorter than the charging time found below by the factor $2\lambda_D/d$, so $Q$ follows $\psi$ without delay. Setting $dQ/dt=j$ gives

$$\frac{d\psi}{dt}=\frac{D}{\lambda_Dd}(V-2\psi),\qquad \psi(t)=\frac V2\left(1-e^{-t/\tau}\right),$$

$$\boxed{\tau=\frac{\lambda_Dd}{2D}}$$

For the model cell $\tau$ = **13.4 s**. Unlike the steady field, this time is proportional to the gap. Ion crowding leaves it unchanged because $a$ has dropped out of the linear layer charge. The result covers the small step of part (a); the bias in part (b) lies outside its premises.